# A failing check and its repair

Subject: The Concus–Finn Corner Condition and Liquid Left in Trench Corners.

```python
"""
Result under test: without gravity, a capillary surface that is a height
function u over a wedge of interior angle 2*alpha needs alpha + gamma >= 90 deg
(gamma = contact angle).  Below that limit a concave liquid filament sits in
the corner.  For a right-angled corner the limit is gamma = 45 deg.
Symbols: sigma = surface tension, R = radius of the filament surface,
beta = pi/2 - alpha - gamma, area = c R^2, energy per length = -2 sigma area/R
(relative to the dry corner).  A negative R denotes a convex liquid surface.
Bond number = density * g * side^2 / sigma for a square tube of unit side.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

ALPHA = np.pi / 4


def beta_of(gamma):
    return np.pi / 2 - ALPHA - gamma


def area_coefficient(gamma):
    """Signed c: positive for concave, negative for convex filaments."""
    beta = beta_of(gamma)
    return np.cos(gamma) * np.sin(beta) / np.sin(ALPHA) - beta


# ---- flux balance on a corner triangle, spherical cap in a unit square ----
def flux_vector(x, y, radius, step=1e-5):
    def height(a, b):
        return -np.sqrt(radius**2 - (a - 0.5)**2 - (b - 0.5)**2)
    gx = (height(x + step, y) - height(x - step, y)) / (2 * step)
    gy = (height(x, y + step) - height(x, y - step)) / (2 * step)
    return np.array([gx, gy]) / np.sqrt(1 + gx**2 + gy**2)


leg = 0.1
gamma_cap = np.radians(60)
cap_radius = 1 / (2 * np.cos(gamma_cap))
chord = np.sqrt(2) * leg
chord_flux = quad(lambda t: flux_vector(leg * (1 - t), leg * t, cap_radius)
                  @ np.array([1, 1]) / np.sqrt(2) * chord, 0, 1)[0]
wall_flux = 2 * quad(lambda x: -flux_vector(x, 0.0, cap_radius)[1], 0, leg)[0]
assert abs(wall_flux - 2 * leg * np.cos(gamma_cap)) < 1e-7
assert abs(wall_flux + chord_flux - (2 / cap_radius) * leg**2 / 2) < 1e-7
assert abs(chord_flux) < chord


def needed_flux_ratio(gamma):
    """Flux demanded of the chord divided by the chord length (must be < 1)."""
    twice_mean_curvature = 4 * np.cos(gamma)
    return (2 * leg * np.cos(gamma) - twice_mean_curvature * leg**2 / 2) / chord


assert abs(needed_flux_ratio(gamma_cap) + chord_flux / chord) < 1e-6
assert needed_flux_ratio(np.radians(30)) > 1


# ---- finite elements: gravity turned down in a square tube ----
def corner_rises(gamma, bonds, n=12):
    """Corner minus centre height on a quarter-square mesh of linear triangles
    (unbounded without the mesh if alpha + gamma < 90 deg); primal-dual Newton."""
    h = 0.5 / n
    node = np.arange((n + 1)**2).reshape(n + 1, n + 1)
    a, b = node[:-1, :-1].ravel(), node[1:, :-1].ravel()
    c, d = node[:-1, 1:].ravel(), node[1:, 1:].ravel()
    m, size = n * n, (n + 1)**2
    row = np.arange(m)
    DX, DY = np.zeros((2 * m, size)), np.zeros((2 * m, size))
    DX[row, b], DX[row, a] = 1 / h, -1 / h
    DY[row, c], DY[row, a] = 1 / h, -1 / h
    DX[m + row, d], DX[m + row, c] = 1 / h, -1 / h
    DY[m + row, d], DY[m + row, b] = 1 / h, -1 / h
    tri = h * h / 2
    mass = np.zeros(size)
    np.add.at(mass, np.concatenate([a, b, c, d, b, c]), tri / 3)
    weights = np.full(n + 1, h)
    weights[[0, -1]] = h / 2
    wall = np.zeros(size)
    wall[node[0, :]] += weights
    wall[node[:, 0]] += weights
    load = np.cos(gamma) * (wall - 4 * mass)
    u = np.zeros(size)
    px, py = np.zeros(2 * m), np.zeros(2 * m)
    rises = []
    for bond in bonds:
        def energy(v):
            return (tri * np.sum(np.sqrt(1 + (DX @ v)**2 + (DY @ v)**2))
                    - load @ v + bond / 2 * mass @ v**2)
        for _ in range(300):
            gx, gy = DX @ u, DY @ u
            s = np.sqrt(1 + gx**2 + gy**2)
            grad = (tri * (DX.T @ (gx / s) + DY.T @ (gy / s))
                    - load + bond * mass * u)
            if np.max(np.abs(grad)) < 1e-9:
                break
            wxx = (1 - px * gx / s) / s
            wyy = (1 - py * gy / s) / s
            wxy = -0.5 * (px * gy + py * gx) / s**2
            cross = DX.T @ (wxy[:, None] * DY)
            hess = tri * (DX.T @ (wxx[:, None] * DX)
                          + DY.T @ (wyy[:, None] * DY) + cross + cross.T)
            hess += np.diag(bond * mass)
            step = np.linalg.solve(hess, -grad)
            t, start, slope = 1.0, energy(u), grad @ step
            while (energy(u + t * step) > start + 1e-4 * t * slope + 1e-13
                   and t > 1e-10):
                t /= 2
            ex, ey = t * (DX @ step), t * (DY @ step)
            along = (gx * ex + gy * ey) / s**2
            px, py = (gx + ex) / s - px * along, (gy + ey) / s - py * along
            norm = np.maximum(1, np.hypot(px, py))
            px, py = px / norm, py / norm
            u = u + t * step
        assert np.max(np.abs(grad)) < 1e-8
        rises.append(u[node[0, 0]] - u[node[n, n]])
    return np.array(rises)


bonds = (1.0, 0.3, 0.1)
rise60 = corner_rises(np.radians(60), bonds)
rise30 = corner_rises(np.radians(30), bonds)
cap_rise = cap_radius - np.sqrt(cap_radius**2 - 0.5)
# 5 percent covers the coarse mesh and the remaining weak gravity
assert abs(rise60[-1] / cap_rise - 1) < 0.05
assert rise60[-1] / rise60[-2] < 1.05
assert 2.5 < rise30[-1] / rise30[-2] < 3.3


# ---- filament energy by free minimisation over polygonal interfaces ----
def least_energy(gamma, segments=24):
    """Minimum of (arc - cos(gamma)*wetted)/sqrt(area), sigma = 1."""
    angle = np.linspace(-ALPHA, ALPHA, segments + 1)

    def scaled_energy(log_r):
        r = np.exp(log_r)
        arc = np.sum(np.hypot(np.diff(r * np.cos(angle)),
                              np.diff(r * np.sin(angle))))
        area = 0.5 * np.sum(r[1:] * r[:-1]) * np.sin(angle[1] - angle[0])
        return (arc - np.cos(gamma) * (r[0] + r[-1])) / np.sqrt(area)
    return minimize(scaled_energy, np.zeros(segments + 1), method="BFGS",
                    options={"gtol": 1e-6, "maxiter": 1000}).fun


def energy_formula(gamma):
    c = area_coefficient(gamma)
    return -2 * np.sign(c) * np.sqrt(abs(c))


angles_deg = (20, 43, 47, 60)
energy_rows = []
for deg in angles_deg:
    g = np.radians(deg)
    found, formula = least_energy(g), energy_formula(g)
    assert abs(found - formula) < 3e-3     # polygon error
    assert (found < 0) == (deg < 45)
    energy_rows.append((deg, found, formula))

rng = np.random.default_rng(1)
for a_len, b_len in rng.uniform(0.01, 5, (200, 2)):
    p = a_len * np.array([np.cos(ALPHA), np.sin(ALPHA)])
    q = b_len * np.array([np.cos(ALPHA), -np.sin(ALPHA)])
    assert np.linalg.norm(p - q) >= (a_len + b_len) * np.sin(ALPHA) - 1e-12


# ---- long-wave stability at fixed volume, by surface quadrature ----
def modulation_cost(gamma, wavelength=50.0, amplitude=0.2):
    """Energy change per length, in sigma*|R|, for area*(1+amp*cos(kz))."""
    beta = beta_of(gamma)
    R = np.sign(beta)
    phi = np.linspace(-abs(beta), abs(beta), 401)
    x = R * np.cos(gamma) / np.sin(ALPHA) - R * np.cos(phi)
    y = R * np.sin(phi)
    dx, dy = R * np.sin(phi), R * np.cos(phi)
    k = 2 * np.pi / wavelength
    z = np.arange(200) * wavelength / 200
    wetted = 2 * np.hypot(x[-1], y[-1])

    def mean_energy(amp):
        s = np.sqrt(1 + amp * np.cos(k * z))
        ds = -amp * k * np.sin(k * z) / (2 * s)
        f = s[:, None] * np.sqrt(dx**2 + dy**2
                                 + ds[:, None]**2 * (x * dy - y * dx)**2)
        arc = np.sum((f[:, 1:] + f[:, :-1]) / 2, axis=1) * (phi[1] - phi[0])
        return np.mean(arc - np.cos(gamma) * wetted * s)
    return mean_energy(amplitude) - mean_energy(0.0)


cost20 = modulation_cost(np.radians(20))
cost60 = modulation_cost(np.radians(60))
assert cost20 > 0 > cost60

# ---- worked example: water in a silicon trench, rough typical values ----
gamma = np.radians(20)
sigma, molar_volume, temperature = 0.072, 18e-6, 298.0
density, width, depth, humidity = 1000.0, 100e-9, 300e-9, 0.95
fillet, hamaker, tolman = 2e-9, 1e-20, 0.1e-9
wall_thickness, modulus = 30e-9, 160e9
nm = 1e-9
beta, c = beta_of(gamma), area_coefficient(gamma)
kelvin_length = sigma * molar_volume / (const.R * temperature)


def kelvin_radius(h):
    return -kelvin_length / np.log(h)


R = kelvin_radius(humidity)
area = c * R**2
wetted = R * np.sin(beta) / np.sin(ALPHA)
thickness = R * (np.cos(gamma) / np.sin(ALPHA) - 1)
suction = sigma / R
# vapour equilibrium: minimise surface energy plus cost of condensing liquid
condense = -const.R * temperature * np.log(humidity) / molar_volume
best = minimize_scalar(
    lambda a: (sigma * energy_formula(gamma) * np.sqrt(a) * nm
               + condense * a * nm**2) * 1e9,
    bounds=(0.1, 1000), method="bounded", options={"xatol": 1e-7})
assert abs(best.x * nm**2 / area - 1) < 1e-4

R_span = width / (2 * np.cos(gamma))
humidity_span = np.exp(-kelvin_length / R_span)
wetted_span = R_span * np.sin(beta) / np.sin(ALPHA)
assert wetted_span < width / 2 and R < R_span
fill_span = 2 * c * R_span**2 / (width * depth)
fill_now = 2 * area / (width * depth)

# ---- rounded corner: pressure from the derivative of the energy ----
phi = np.linspace(gamma + 0.02, np.pi / 2 - ALPHA, 4001)
delta = phi - gamma
R_in = np.sin(phi) / np.sin(delta)
area_in = (phi - np.sin(phi) * np.cos(phi)
           - R_in**2 * (delta - np.sin(delta) * np.cos(delta)))
energy_in = 2 * R_in * delta - 2 * np.cos(gamma) * phi
pressure_in = np.gradient(energy_in, phi) / np.gradient(area_in, phi)
assert np.allclose(pressure_in[5:-5], -1 / R_in[5:-5], rtol=1e-3)
assert np.all(np.diff(area_in) > 0) and np.all(np.diff(R_in) < 0)
R_min = fillet * np.cos(ALPHA) / np.sin(beta)
assert abs(R_min / (fillet * R_in[-1]) - 1) < 1e-9
assert R > R_min
humidity_min = np.exp(-kelvin_length / R_min)

# ---- sizes of neglected effects ----
film = (hamaker * R / (6 * np.pi * sigma))**(1 / 3)
bond_number = density * const.g * R**2 / sigma
gravity_height = sigma / (density * const.g * R)
roughness = np.sqrt(const.k * temperature / sigma)
molecule = (molar_volume / const.N_A)**(1 / 3)
stiffness = modulus * wall_thickness**3 / 12
pull = suction * wetted + sigma * np.sin(gamma)
bend_filament = pull * wetted**2 * (3 * depth - wetted) / (6 * stiffness)
bend_full = (sigma / R_span * depth**4 / (8 * stiffness)
             + sigma * np.sin(gamma) * depth**3 / (3 * stiffness))

print(f"Corner triangle leg / square side: {leg:.2f}")
for deg in (60, 30):
    print(f"Needed chord flux / chord length, {deg} deg: "
          f"{needed_flux_ratio(np.radians(deg)):.3f}")
for bond, r60, r30 in zip(bonds, rise60, rise30):
    print(f"Bond {bond:.1f}: mesh corner rise/side, 60 deg {r60:.3f}, "
          f"30 deg {r30:.2f}")
print(f"Spherical cap rise/side, 60 deg: {cap_rise:.3f}")
for deg, found, formula in energy_rows:
    print(f"E/(sigma sqrt(A)), {deg} deg: minimised {found:.4f}, "
          f"formula {formula:.4f}")
print(f"Long-wave cost/(sigma |R|), 20 deg: {cost20:.2e}")
print(f"Long-wave cost/(sigma |R|), 60 deg: {cost60:.2e}")
print("(area amplitude 0.2, wavelength 50 |R|)")
print(f"Contact angle: {np.degrees(gamma):.0f} deg")
print(f"beta: {np.degrees(beta):.0f} deg = {beta:.4f} rad")
print(f"Surface tension: {sigma*1e3:.0f} mN/m")
print(f"Molar volume: {molar_volume*1e6:.0f} cm3/mol")
print(f"Temperature: {temperature:.0f} K")
print(f"Trench width, depth: {width/nm:.0f}, {depth/nm:.0f} nm")
print(f"Relative humidity: {humidity*100:.0f} %")
print(f"Kelvin length sigma Vm/(Rg T): {kelvin_length/nm:.3f} nm")
print(f"Area coefficient c: {c:.4f}")
print(f"Filament radius R: {R/nm:.2f} nm")
print(f"Wetted length per wall: {wetted/nm:.2f} nm")
print(f"Thickness on the bisector: {thickness/nm:.2f} nm")
print(f"Filament area: {area/nm**2:.1f} nm2")
print(f"Suction: {suction/1e6:.2f} MPa = {suction/1e5:.1f} bar")
print(f"Wall-to-wall meniscus radius: {R_span/nm:.1f} nm")
print(f"Humidity at that radius: {humidity_span*100:.2f} %")
print(f"Wetted length at that radius: {wetted_span/nm:.1f} nm")
print(f"Two filaments / trench area then: {fill_span*100:.2f} %")
print(f"Two filaments / trench area at 95 %: {fill_now*100:.3f} %")
print(f"Corner rounding radius: {fillet/nm:.1f} nm")
print(f"Smallest locally stable R: {R_min/nm:.2f} nm")
print(f"Humidity at smallest R: {humidity_min*100:.1f} %")
print(f"R at 94 % and 96 %: {kelvin_radius(0.94)/nm:.2f}, "
      f"{kelvin_radius(0.96)/nm:.2f} nm")
print(f"Hamaker constant: {hamaker:.0e} J")
print(f"van der Waals film thickness: {film/nm:.2f} nm")
print(f"Tolman length, ratio to R: {tolman/nm:.1f} nm, "
      f"{tolman/R*100:.1f} %")
print(f"Thermal roughness scale: {roughness/nm:.2f} nm")
print(f"Molecular size: {molecule/nm:.2f} nm")
print(f"Bond number of filament: {bond_number:.1e}")
print(f"Height where gravity matches suction: {gravity_height:.0f} m")
print(f"Wall thickness, modulus: {wall_thickness/nm:.0f} nm, "
      f"{modulus/1e9:.0f} GPa")
print(f"Clamped-beam tip bending, one filament: {bend_filament*1e12:.2f} pm")
print(f"Clamped-beam tip bending, one full side: {bend_full/nm:.2f} nm")
print("every check passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 156, in <module>
    assert abs(found - formula) < 3e-3     # polygon error
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's formula for the filament energy. It took the sign of the energy from the area coefficient c, which the program wrongly described as negative for convex filaments. In fact c is positive on both sides of 45 degrees, so the formula gave a negative energy for 47 and 60 degrees, where the true energy is positive. The sign now comes from beta, a check that c is positive at all four angles is added, and no test or tolerance is otherwise changed.

Diff:

```diff
@@ -6,5 +6,6 @@
 Symbols: sigma = surface tension, R = radius of the filament surface,
 beta = pi/2 - alpha - gamma, area = c R^2, energy per length = -2 sigma area/R
-(relative to the dry corner).  A negative R denotes a convex liquid surface.
+(relative to the dry corner).  R has the sign of beta: positive for a concave,
+negative for a convex liquid surface; c is positive in both cases.
 Bond number = density * g * side^2 / sigma for a square tube of unit side.
 """
@@ -22,5 +23,5 @@
 
 def area_coefficient(gamma):
-    """Signed c: positive for concave, negative for convex filaments."""
+    """c = area / R^2, positive for concave and convex filaments alike."""
     beta = beta_of(gamma)
     return np.cos(gamma) * np.sin(beta) / np.sin(ALPHA) - beta
@@ -145,6 +146,6 @@
 
 def energy_formula(gamma):
-    c = area_coefficient(gamma)
-    return -2 * np.sign(c) * np.sqrt(abs(c))
+    """-2 area/R divided by sqrt(area), with R carrying the sign of beta."""
+    return -2 * np.sign(beta_of(gamma)) * np.sqrt(area_coefficient(gamma))
 
 
@@ -153,4 +154,5 @@
 for deg in angles_deg:
     g = np.radians(deg)
+    assert area_coefficient(g) > 0
     found, formula = least_energy(g), energy_formula(g)
     assert abs(found - formula) < 3e-3     # polygon error
```

Output now:

```
Corner triangle leg / square side: 0.10
Needed chord flux / chord length, 60 deg: 0.636
Needed chord flux / chord length, 30 deg: 1.102
Bond 1.0: mesh corner rise/side, 60 deg 0.285, 30 deg 19.65
Bond 0.3: mesh corner rise/side, 60 deg 0.290, 30 deg 65.11
Bond 0.1: mesh corner rise/side, 60 deg 0.292, 30 deg 195.00
Spherical cap rise/side, 60 deg: 0.293
E/(sigma sqrt(A)), 20 deg: minimised -0.7077, formula -0.7079
E/(sigma sqrt(A)), 43 deg: minimised -0.0690, formula -0.0690
E/(sigma sqrt(A)), 47 deg: minimised 0.0706, formula 0.0706
E/(sigma sqrt(A)), 60 deg: minimised 0.5614, formula 0.5614
Long-wave cost/(sigma |R|), 20 deg: 6.35e-04
Long-wave cost/(sigma |R|), 60 deg: -3.96e-04
(area amplitude 0.2, wavelength 50 |R|)
Contact angle: 20 deg
beta: 25 deg = 0.4363 rad
Surface tension: 72 mN/m
Molar volume: 18 cm3/mol
Temperature: 298 K
Trench width, depth: 100, 300 nm
Relative humidity: 95 %
Kelvin length sigma Vm/(Rg T): 0.523 nm
Area coefficient c: 0.1253
Filament radius R: 10.20 nm
Wetted length per wall: 6.09 nm
Thickness on the bisector: 3.35 nm
Filament area: 13.0 nm2
Suction: 7.06 MPa = 70.6 bar
Wall-to-wall meniscus radius: 53.2 nm
Humidity at that radius: 99.02 %
Wetted length at that radius: 31.8 nm
Two filaments / trench area then: 2.36 %
Two filaments / trench area at 95 %: 0.087 %
Corner rounding radius: 2.0 nm
Smallest locally stable R: 3.35 nm
Humidity at smallest R: 85.5 %
R at 94 % and 96 %: 8.45, 12.81 nm
Hamaker constant: 1e-20 J
van der Waals film thickness: 0.42 nm
Tolman length, ratio to R: 0.1 nm, 1.0 %
Thermal roughness scale: 0.24 nm
Molecular size: 0.31 nm
Bond number of filament: 1.4e-11
Height where gravity matches suction: 720 m
Wall thickness, modulus: 30 nm, 160 GPa
Clamped-beam tip bending, one filament: 1.04 pm
Clamped-beam tip bending, one full side: 4.42 nm
every check passed
```
